\section{The largest particle levitated above a powered electrode}

A negatively charged particle in the sheath above a horizontal powered electrode is pushed upward by the sheath field and pulled downward by its weight. At a given surface potential the electric force grows as the radius and the weight as its cube, so the two balance at a single radius. We obtain this radius from a model with two angular modes, extend it to any distribution of charge in the particle, and then locate the particle in a model sheath.

\subsection{Premises}

The particle stands for a flake detached from a silicon carbide coating in a PECVD chamber. It is modelled as a sphere of radius $a$, density $\rho$ and mass $m=\frac{4}{3}\pi a^3\rho$. We use SI units. The $z$ axis points upward from the electrode at $z=0$, and $g$ is the acceleration of gravity. The applied sheath field is $-E\hat{\mathbf z}$ with $E>0$, so it points toward the electrode. The surface potential of the particle is $-U$ with $U>0$, measured from the value that the applied potential has at the centre of the sphere. There are three further premises.

\begin{enumerate}
\item The sheath is static: its radio-frequency oscillation is left out.
\item The applied field is uniform across the particle, and the particle's own potential obeys Laplace's equation outside it and vanishes at infinity. Screening by the plasma, the image force of the electrode and the force on an induced dipole in a field gradient are thereby omitted.
\item The particle moves under the electric force and gravity. Ion drag, gas drag and thermophoresis are omitted.
\end{enumerate}

\subsection{A conducting sphere with two modes}

Let the sphere be a conductor. Take spherical coordinates about its centre, with $\theta$ measured from the upward vertical and $\mu=\cos\theta$. The applied potential is $Er\mu$. It and the constant surface potential contain the Legendre polynomials $P_0=1$ and $P_1=\mu$, so we add one decaying solution of Laplace's equation for each:
\begin{equation}
\phi(r,\mu)=Er\mu+\frac{A}{r}+\frac{B\mu}{r^2}.
\end{equation}
The condition $\phi(a,\mu)=-U$ for all $\mu$ gives $A=-Ua$ and $B=-Ea^3$. Hence
\begin{equation}
\phi(r,\mu)=-\frac{Ua}{r}+E\left(r-\frac{a^3}{r^2}\right)\mu .
\label{eq:dust-phi}
\end{equation}
By the uniqueness theorem for the Dirichlet problem this is the full solution, and all higher modes have zero amplitude. The surface charge density is
\begin{equation}
\sigma(\mu)=-\varepsilon_0\left.\frac{\partial\phi}{\partial r}\right|_{r=a}
=-\varepsilon_0\left(\frac{U}{a}+3E\mu\right).
\label{eq:dust-sigma}
\end{equation}
The dipole term integrates to zero over the sphere, which leaves the total charge
\begin{equation}
Q=2\pi a^2\int_{-1}^{1}\sigma\,d\mu=-4\pi\varepsilon_0 aU .
\label{eq:dust-Q}
\end{equation}

Each element of a conducting surface is pulled along its outward normal by the stress $\sigma^2/(2\varepsilon_0)$. The horizontal components cancel by axial symmetry, and the upward force is
\begin{equation}
F=\pi\varepsilon_0a^2\int_{-1}^{1}
\left(\frac{U^2}{a^2}+\frac{6UE}{a}\,\mu+9E^2\mu^2\right)\mu\,d\mu
=4\pi\varepsilon_0aUE .
\label{eq:dust-F}
\end{equation}
The square of either mode contributes an odd integrand and drops out. The lift comes from the cross term: the induced dipole adds negative charge to the top of the sphere and removes it from the bottom, so the outward pull is stronger on top.

Dividing by the weight gives
\begin{equation}
\frac{F}{mg}=\left(\frac{a_*}{a}\right)^2,
\qquad
a_*=\sqrt{\frac{3\varepsilon_0UE}{\rho g}} .
\label{eq:dust-astar}
\end{equation}
At given $U$ and $E$, a sphere with $a<a_*$ is accelerated upward and one with $a>a_*$ is accelerated downward.

\subsection{Comparison with the general statement}

Now let the sphere carry any distribution of free and polarisation charge in $r\le a$, with total $Q$. The Coulomb forces between its own charge elements cancel in pairs, so the uniform applied field exerts the upward force $F=-QE$.

The surface need not be an equipotential, and we define $-U$ as the mean of the potential over it. For a charge element at a distance $b$ from the centre, with $0<b\le a$, the mean inverse distance to the surface is
\begin{equation}
\frac12\int_{-1}^{1}\frac{d\mu'}{\sqrt{a^2+b^2-2ab\mu'}}
=\frac{(a+b)-(a-b)}{2ab}=\frac1a ,
\end{equation}
where $\mu'$ is the cosine of the angle from the direction of the element. An element at the centre gives $1/a$ as well. The applied potential $Er\mu$ has zero mean, so superposition yields $-U=Q/(4\pi\varepsilon_0a)$. Equations~\eqref{eq:dust-Q} and \eqref{eq:dust-astar}, and the force $4\pi\varepsilon_0aUE$, are thus recovered. The two-mode model reproduces the general result, in which neither the conductivity nor the permittivity of the particle appears at given $U$.

In a sheath $U$ and $E$ depend on height. We apply the uniform-field result with their local values and take $U$ to be independent of the radius. Equilibrium at height $z$ then requires $a=a_*(z)$, and the largest radius that can be held is
\begin{equation}
a_{\max}=\sqrt{\frac{3\varepsilon_0}{\rho g}\,\max_z\bigl[U(z)E(z)\bigr]} .
\label{eq:dust-general}
\end{equation}

\subsection{Equilibrium in a model sheath}

Assume a sheath of thickness $s$ with uniform positive space charge, a voltage drop $V_s$ and zero field at its upper edge. Gauss's law makes the field linear in $y=z/s$. For the particle we assume a linear profile of $U$, followed without delay, in which the charge is lost as the electrode is approached:
\begin{equation}
E=E_0(1-y),\qquad E_0=\frac{2V_s}{s},\qquad U=U_0\,y,\qquad 0\le y\le1 .
\end{equation}
The product $UE=U_0E_0\,y(1-y)$ peaks at $y=1/2$, and Eq.~\eqref{eq:dust-general} predicts
\begin{equation}
a_{\max}=\sqrt{\frac{3\varepsilon_0U_0E_0}{4\rho g}}
=\sqrt{\frac{3\varepsilon_0U_0V_s}{2\rho gs}} .
\label{eq:dust-amax}
\end{equation}

With $\lambda=a/a_{\max}$, Newton's law $m\ddot z=F-mg$ becomes
\begin{equation}
\ddot y=\frac{g}{s}\left[\frac{4y(1-y)}{\lambda^2}-1\right].
\label{eq:dust-motion}
\end{equation}
For $\lambda<1$ there are two equilibria, at the heights $z_\pm=sy_\pm$ with
\begin{equation}
y_\pm=\frac12\left(1\pm\sqrt{1-\lambda^2}\right).
\label{eq:dust-heights}
\end{equation}
A small displacement $\eta$ from either obeys $\ddot\eta=[4g(1-2y_\pm)/(s\lambda^2)]\,\eta$. The lower equilibrium is therefore unstable. The upper one is stable against vertical displacement, with angular frequency $\omega$ given by
\begin{equation}
\omega^2=\frac{4g}{s}\,\frac{\sqrt{1-\lambda^2}}{\lambda^2}.
\label{eq:dust-omega}
\end{equation}
As $\lambda\to1$ the two equilibria merge at mid-sheath and $\omega$ tends to zero. For $\lambda>1$ the bracket in Eq.~\eqref{eq:dust-motion} is negative at every height and the particle falls. Stable levitation thus ends at the radius given by the general statement.

A particle that has a stable equilibrium can still overshoot it. Release it from rest at the sheath edge and let $u=1-y$ be its depth. Multiplying Eq.~\eqref{eq:dust-motion} by $\dot y$ and integrating gives
\begin{equation}
\dot u^2=\frac{2gu}{s\lambda^2}
\left[\lambda^2-\frac34+\frac43\left(u-\frac34\right)^2\right].
\end{equation}
For $\lambda^2<3/4$ the bracket has a simple zero at a depth $u<3/4$, where the particle turns back. For $\lambda^2>3/4$ it has no zero and the particle reaches the electrode. The limiting radius for this release is
\begin{equation}
a_c=\frac{\sqrt3}{2}\,a_{\max}.
\label{eq:dust-capture}
\end{equation}

\subsection{Numerical example}

Take $g=9.81$~m/s$^2$ and the assumed model parameters $\rho=3000$~kg/m$^3$, $s=5$~mm, $V_s=200$~V and $U_0=10$~V. The results below belong to this model and are not measured properties of silicon carbide. The field at the electrode is $E_0=800$~V/cm, and Eq.~\eqref{eq:dust-amax} gives
\begin{equation}
a_{\max}=13.4\ \mu\mathrm{m}.
\end{equation}
The limiting particle is balanced where $U=5$~V and $E=400$~V/cm. It carries $4.67 \times 10^{4}$ excess electrons, and the electric force equals its weight of $2.99 \times 10^{-10}$~N. The dipole amplitude in Eq.~\eqref{eq:dust-sigma} is $3Ea_{\max}/U=0.322$ times the monopole amplitude.

Inserting $U_0$ and $E_0$ in Eq.~\eqref{eq:dust-astar} would give $26.9~\mu$m, twice $a_{\max}$. The difference arises because $U$ and $E$ reach their maxima at opposite ends of the sheath, whereas the force involves their product at one height.

Equations~\eqref{eq:dust-heights} and \eqref{eq:dust-omega} give the following values for four smaller particles.

\begin{center}
\begin{tabular}{ccccc}
\hline
$a$ ($\mu$m) & $\lambda$ & $z_+$ (mm) & $z_-$ (mm) & $\omega/2\pi$ (Hz)\\
\hline
$5$ & $0.372$ & $4.82$ & $0.180$ & $36.5$\\
$8$ & $0.595$ & $4.51$ & $0.491$ & $21.2$\\
$11$ & $0.819$ & $3.94$ & $1.06$ & $13.0$\\
$13$ & $0.968$ & $3.13$ & $1.87$ & $7.32$\\
\hline
\end{tabular}
\end{center}

Larger particles rest lower in the sheath and oscillate more slowly. Equation~\eqref{eq:dust-capture} gives $a_c=11.6~\mu$m, so the first three particles are turned back when released from rest at the sheath edge. The fourth lies between $a_c$ and $a_{\max}$: it is held if placed at rest at $z_+$, but it reaches the electrode if released from the edge.